# Potential line-up from the double macroscopic average

## 1. Conventions and premises

SI units. The interface normal is $z$. GaAs fills the side $z<0$, Al$_2$O$_3$ the side $z>0$. $V$ is the electrostatic potential felt by a positive test charge, and $e>0$ is the elementary charge, so an electron has potential energy $-eV$. The charge density $\rho$ contains ions and electrons.

Premises:

- **P1.** The structure is periodic in the interface plane, with in-plane cell area $S$.
- **P2.** Ionic charge is spread over a finite width. The planar charge density is then bounded and piecewise continuous, and the planar potential and its first derivative are continuous.
- **P3.** There is a length $\ell$ such that the planar charge equals that of bulk GaAs for $z<-\ell$ and that of bulk oxide for $z>\ell$. These bulk charges have periods $p_1$ and $p_2$ along $z$, and each has zero mean over its period.
- **P4.** The interface is neutral and the averaged field vanishes in the GaAs. Section 7 derives both conditions for a mirror-symmetric supercell.

Wanted: the step $\Delta V=V(+\infty)-V(-\infty)$ between the mean potentials of the two bulk regions.

## 2. Planar average

Define, for any function $f$ with the in-plane periodicity,

$$f(z)=\frac1S\int_S f(x,y,z)\,dx\,dy .$$

Apply this to Poisson's equation $\nabla^2V=-\rho/\varepsilon_0$. The in-plane part $\partial_x^2V+\partial_y^2V$ is a two-dimensional divergence. Its integral over $S$ is a flux through the cell edges, and opposite edges cancel by P1. What remains is

$$V''(z)=-\frac{\rho(z)}{\varepsilon_0}. \tag{1}$$

From here on, $\rho$ and $V$ without further marks are planar averages.

## 3. The box filter

For a length $p$ define the running average

$$(W_pf)(z)=\frac1p\int_{-p/2}^{p/2}f(z+s)\,ds .$$

Three properties are needed.

**(a) It flattens functions of period $p$.** If $f$ has period $p$ throughout the window, the integral covers one full period. Its value is the period mean of $f$, whatever the position $z$.

**(b) It commutes with the derivative.** For continuous $f$ with piecewise continuous $f'$,

$$(W_pf)'(z)=\frac{f(z+p/2)-f(z-p/2)}{p}=(W_pf')(z).$$

The first equality differentiates the limits of integration. The second is the fundamental theorem of calculus.

**(c) Two filters commute.** Written out, the double average is

$$\bar{\bar f}(z)=(W_{p_1}W_{p_2}f)(z)=\frac1{p_1p_2}\int_{-p_1/2}^{p_1/2}\!ds\int_{-p_2/2}^{p_2/2}\!dt\;f(z+s+t), \tag{2}$$

and for bounded, piecewise continuous $f$ the order of integration may be exchanged.

**Why one filter does not suffice.** On a harmonic of wavenumber $G$,

$$W_p\cos(Gz)=\frac{\sin(Gp/2)}{Gp/2}\,\cos(Gz). \tag{3}$$

The oxide harmonics have $G=2\pi n/p_2$ with $n=1,2,\dots$ Under the GaAs filter $W_{p_1}$ the factor is $\sin(\pi np_1/p_2)/(\pi np_1/p_2)$. It vanishes if and only if $np_1/p_2$ is an integer. For any other ratio the oxide oscillation survives with reduced amplitude, and the filter $W_{p_2}$ is needed to remove it.

## 4. The doubly averaged charge is confined to the interface

In (2) the argument $z+s+t$ stays within $(p_1+p_2)/2$ of $z$. Set

$$b=\ell+\frac{p_1+p_2}{2}.$$

- For $z\le-b$ the whole window lies in bulk GaAs. The $s$-integral runs over one period $p_1$ and gives the mean, which is zero by P3.
- For $z\ge b$ the whole window lies in bulk oxide. Do the $t$-integral first. It runs over one period $p_2$ and again gives zero.

Therefore

$$\bar{\bar\rho}(z)=0\qquad\text{for }|z|\ge b. \tag{4}$$

The bulk oscillations of both crystals are gone, and the remaining charge has finite extent.

## 5. The doubly averaged potential has two plateaus

Apply both filters to (1) and use property (b) for each derivative:

$$\bar{\bar V}''(z)=-\frac{\bar{\bar\rho}(z)}{\varepsilon_0}. \tag{5}$$

By (4), $\bar{\bar V}'$ is constant for $z\le-b$ and constant for $z\ge b$. P4 fixes both constants:

- The field-free condition gives $\bar{\bar V}'(-b)=0$.
- Neutrality means $\int_{-b}^{b}\bar{\bar\rho}\,dz=0$. Integrating (5) gives $\bar{\bar V}'(b)=\bar{\bar V}'(-b)=0$.

So $\bar{\bar V}$ equals a constant $V(-\infty)$ for $z\le-b$ and a constant $V(+\infty)$ for $z\ge b$.

**The plateaus are the bulk mean potentials.** Take $z<-\ell$. The antiderivative of a periodic function with zero mean is periodic, so (1) gives $V'=g+C$, where $g$ has period $p_1$ and zero mean and $C$ is constant. Double averaging at $z\le-b$ turns this into $\bar{\bar V}'=C$, hence $C=0$. Then $V'$ is periodic with zero mean, and $V$ itself has period $p_1$. By property (a), $\bar{\bar V}$ is its period mean. The same argument with $p_2$ holds in the oxide.

## 6. The step as a first moment

Integrate $\bar{\bar V}'$ across the interface, by parts:

$$\Delta V=\int_{-b}^{b}\bar{\bar V}'\,dz=\Big[z\,\bar{\bar V}'\Big]_{-b}^{b}-\int_{-b}^{b}z\,\bar{\bar V}''\,dz .$$

The boundary term vanishes because $\bar{\bar V}'(\pm b)=0$. Inserting (5) turns the minus sign into a plus. By (4) the limits may be extended to infinity:

$$\boxed{\,V(+\infty)-V(-\infty)=\frac1{\varepsilon_0}\int_{-\infty}^{\infty}z\,\bar{\bar\rho}(z)\,dz\,} \tag{6}$$

**Sign.** Positive charge on the oxide side and negative charge on the GaAs side give a positive moment. The oxide then has the higher potential and the lower electron potential energy.

**Origin.** Replacing $z$ by $z-z_0$ changes the integral by $-z_0\int\bar{\bar\rho}\,dz$, which is zero by neutrality. The step does not depend on where the origin is placed.

**Role of the field condition.** Suppose the interface is neutral but the averaged field is $E_0$ on both sides, so that $\bar{\bar V}'(\pm b)=-E_0$. The boundary term is then $-2bE_0$, and

$$\bar{\bar V}(b)-\bar{\bar V}(-b)=\frac1{\varepsilon_0}\int z\,\bar{\bar\rho}\,dz-2bE_0 .$$

The difference now depends on the chosen end points. For $E_0=0$ this dependence disappears.

**Why the unfiltered charge cannot be used.** For an oxide charge proportional to $\cos kz$ on $z>0$,

$$\int_0^Zz\cos kz\,dz=\frac{Z\sin kZ}{k}+\frac{\cos kZ-1}{k^2}.$$

The first term oscillates with an amplitude that grows with $Z$, so the moment has no limit. After double averaging the integrand is zero beyond $b$, and the moment is finite.

## 7. A mirror-symmetric supercell satisfies P4

Let a GaAs slab of thickness $L_1$ and an oxide slab of thickness $L_2$ repeat with period $L_1+L_2$. One interface is at $z=0$, so the slab centres are at $z=-L_1/2$ and $z=L_2/2$. Premises for this section:

- the whole cell is neutral and $V$ is periodic with the cell;
- the planar charge is even about each slab centre;
- $b\le L_1/2$ and $b\le L_2/2$, with P3 holding at both interfaces.

**Step 1: $V$ is even about a centre $z_m$.** The mirrored potential $V(2z_m-z)$ solves (1) with the same charge and is also periodic. The difference of two solutions of (1) is linear in $z$. Being periodic, it is a constant, and at $z=z_m$ that constant is zero.

**Step 2: the averaged field vanishes at the centre.** The windows in (2) are symmetric, so $\bar{\bar V}$ is also even about $z_m$. Hence $\bar{\bar V}'(z_m)=0$.

**Step 3: the whole plateau is field-free.** The thickness conditions place $z_m$ in a region with $\bar{\bar\rho}=0$, where $\bar{\bar V}'$ is constant by (5). That constant is zero.

**Step 4: each interface is neutral.** Integrating (5) between the two centres gives

$$\int_{-L_1/2}^{L_2/2}\bar{\bar\rho}\,dz=-\varepsilon_0\left[\bar{\bar V}'(L_2/2)-\bar{\bar V}'(-L_1/2)\right]=0 .$$

Both parts of P4 follow. In the supercell, (6) becomes

$$\Delta V=\frac1{\varepsilon_0}\int_{-L_1/2}^{L_2/2}z\,\bar{\bar\rho}(z)\,dz. \tag{7}$$

The integral covers one interface. Over the full cell the mirrored interface contributes the opposite step, since $\bar{\bar V}$ returns to its starting value.

## 8. From the potential step to the valence-band offset

Premise: electrons obey a one-particle Hamiltonian that contains $-eV$. Deep in each slab it equals the bulk Hamiltonian of that crystal, at the same strain and with the same ionic charge spread, up to an additive constant.

Let $\epsilon_i$ be the valence-band edge of bulk crystal $i$, measured from its mean electrostatic energy. An additive constant shifts all eigenvalues equally, so on a common energy scale the edges are

$$E_{v,1}=\epsilon_1-eV(-\infty),\qquad E_{v,2}=\epsilon_2-eV(+\infty).$$

Subtracting,

$$E_{v,2}-E_{v,1}=(\epsilon_2-\epsilon_1)-e\,\Delta V. \tag{8}$$

The bracket comes from two bulk calculations, and $\Delta V$ from the supercell through (7).

## 9. A model charge with a closed-form step

Let $k_i=2\pi/p_i$ and take near the interface at $z=0$

$$\rho(z)=\rho_d(z)+\begin{cases}e\,n_1\cos k_1z,&z<0\\ e\,n_2\cos k_2z,&z>0\end{cases}$$

$$\rho_d(z)=\frac{\pi e\,m}{2\ell^2}\sin\frac{\pi z}{\ell}\quad(|z|<\ell),\qquad\rho_d=0\ \text{elsewhere}.$$

Here $n_1,n_2$ are number densities, and $em$ is the dipole moment per area of the interface layer. Equation (1) is linear, so the two parts are solved separately.

**Terminated bulk charges.** A solution with zero mean field on each side is

$$V=V_-+\frac{en_1}{\varepsilon_0k_1^2}\cos k_1z\ (z<0),\qquad V=V_++\frac{en_2}{\varepsilon_0k_2^2}\cos k_2z\ (z>0).$$

Both derivatives vanish at $z=0$, so $V'$ is continuous. Continuity of $V$ requires

$$V_+-V_-=\frac{e}{\varepsilon_0}\left(\frac{n_1}{k_1^2}-\frac{n_2}{k_2^2}\right).$$

**Interface layer.** With zero field on the left, one integration of (1) gives

$$V_d'(z)=\frac{em}{2\varepsilon_0\ell}\left(1+\cos\frac{\pi z}{\ell}\right),\qquad|z|<\ell .$$

This vanishes at $z=\pm\ell$. Its integral from $-\ell$ to $\ell$ is $em/\varepsilon_0$.

**Sum.**

$$\Delta V=\frac e{\varepsilon_0}\left(\frac{n_1}{k_1^2}-\frac{n_2}{k_2^2}+m\right). \tag{9}$$

This result uses no filter, so it is an independent check of (6).

**Averaged charge.** Put $F=-\varepsilon_0V$, so $F''=\rho$. Applying the difference quotient of property (b) twice, with $u_\pm=(p_1\pm p_2)/2$,

$$\bar{\bar\rho}(z)=\frac{F(z+u_+)-F(z+u_-)-F(z-u_-)+F(z-u_+)}{p_1p_2}. \tag{10}$$

## 10. Numerical illustration: a GaAs/Al$_2$O$_3$ model supercell

**Oxide period.** The oxide is corundum with its $c$ axis along $z$. The compiled lattice constant is $c=$ 12.991 Å (Lallet 2009). Space group $R\bar3c$ contains centring translations with $z$-component $c/3$ and a glide reflection with $z$-component $c/2$. The in-plane parts of these operations leave the planar average unchanged. It therefore has both periods, and also their difference:

$$p_2=\frac c2-\frac c3=\frac c6 ,$$

which is 2.165 Å.

**Model parameters.** The planar charge is that of section 9. All of the following are assumed:

| Parameter | Assumed value |
|---|---|
| GaAs planar period $p_1$ | 2.8 Å |
| GaAs amplitude $n_1$ | 50 nm$^{-3}$ |
| oxide amplitude $n_2$ | 60 nm$^{-3}$ |
| interface dipole $m$ | 0.05 nm$^{-1}$ |
| interface half-width $\ell$ | 0.2 nm |

**Geometry.** The slabs contain 10 GaAs periods and 12 oxide periods, so $L_1=$ 2.80 nm and $L_2=$ 2.60 nm. With whole numbers of periods the cosines are even about both slab centres. The second interface carries the mirrored layer $\rho_d$. The averaged charge ends at $b=$ 0.448 nm, which is less than half of either slab. The conditions of section 7 are met.

**Need for the second filter.** By (3), the GaAs filter alone would leave the oxide cosine with a fraction 0.196 of its amplitude. The oxide filter sets this remainder to zero.

**Step from the moment.** Numerical integration of $z\bar{\bar\rho}$ with (10) gives a moment of 0.0780 $e$/nm. Equation (7) turns this into $\Delta V=$ 1.41 V.

**Step from the direct solution.** The terms of (9) are:

| Term | Contribution to $\Delta V$ (V) |
|---|---|
| GaAs termination, $en_1/(\varepsilon_0k_1^2)$ | 1.80 |
| oxide termination, $-en_2/(\varepsilon_0k_2^2)$ | −1.29 |
| interface layer, $em/\varepsilon_0$ | 0.905 |
| sum | 1.41 |

The two routes agree. In this model the oxide plateau has the higher potential, and the electrostatic term $-e\,\Delta V$ in (8) is −1.41 eV. The value belongs to the assumed charge profile.